# Why Beta-Ga2O3 Absorbs at Higher Energy for Light Polarized Along b: test program

```python
# Result under test: in monoclinic beta-Ga2O3 (point group C2h, axis b) an Ag
# conduction state at Gamma absorbs light with E along b only from Au valence
# states, and light with E in the a-c plane only from Bu valence states.
# Model: Ga 4s and O 2p tight binding on the rounded crystal structure.
# Axes: x = a* (normal to b and c), y = b, z = c. Energies eV, lengths angstrom.
# Strength F_j = 2 m |<c|dH/dk_j|v>|^2 / hbar^2 in eV.
# The two allowed edges are rough inputs; their order is not predicted here.
import numpy as np
from scipy import constants as C
from scipy.optimize import brentq

HB2M = C.hbar**2 / C.m_e / C.e * 1e20          # hbar^2/m in eV angstrom^2
A_LEN, B_LEN, C_LEN, BETA = 12.23, 3.04, 5.80, 103.7
EDGE_AC, EDGE_B = 4.6, 4.9                     # rough allowed edges, eV
V_SP, V_SS, V_PPS, V_PPP = 3.0, -0.3, 0.5, -0.05
DECAY, CUTOFF = 0.5, 5.0
NV = 18                                        # number of valence bands
rng = np.random.default_rng(7)

beta = np.radians(BETA)
va = A_LEN * np.array([np.sin(beta), 0, np.cos(beta)])
vb = np.array([0, B_LEN, 0])
vc = np.array([0, 0, C_LEN])
# (x, z) fractions of the five mirror-plane sites: Ga1, Ga2, O1, O2, O3
sites = [(0.090, 0.795), (0.341, 0.686), (0.167, 0.101),
         (0.496, 0.255), (0.828, 0.437)]
positions = np.array([s * (x * va + z * vc) for x, z in sites for s in (1, -1)])
translations = np.array([n1 * va + n2 * vb + n3 * vc + h * (va + vb) / 2
                         for n1 in range(-2, 3) for n2 in range(-3, 4)
                         for n3 in range(-3, 4) for h in (0, 1)])


def orbitals(atom):
    return slice(4 + 3 * (atom - 4), 7 + 3 * (atom - 4))


def find_bonds(pos, cutoff):
    diff = (pos[None, :, None, :] + translations[None, None, :, :]
            - pos[:, None, None, :])
    dist = np.linalg.norm(diff, axis=-1)
    mask = (dist > 0.1) & (dist < cutoff)
    i, j, _ = np.nonzero(mask)
    return i, j, diff[mask], dist[mask]


def build(pos, sp=V_SP, ss=V_SS, pps=V_PPS, ppp=V_PPP):
    """Bond vectors and hopping matrices (Slater-Koster form)."""
    i, j, d, r = find_bonds(pos, CUTOFF)
    hop = np.zeros((len(r), 22, 22), complex)
    for n in range(len(r)):
        p, q, u = i[n], j[n], d[n] / r[n]
        if p < 4 and q < 4:
            hop[n, p, q] = ss * np.exp(-(r[n] - 3.0) / DECAY)
        elif p < 4:
            hop[n, p, orbitals(q)] = sp * np.exp(-(r[n] - 1.9) / DECAY) * u
        elif q < 4:
            hop[n, orbitals(p), q] = -sp * np.exp(-(r[n] - 1.9) / DECAY) * u
        else:
            hop[n, orbitals(p), orbitals(q)] = np.exp(-(r[n] - 2.8) / DECAY) * (
                (pps - ppp) * np.outer(u, u) + ppp * np.eye(3))
    return d, hop.reshape(len(r), 484)


def onsite(e_s, shift_b):
    return np.diag(np.r_[np.full(4, e_s), np.tile([0.0, shift_b, 0.0], 6)])


def hamiltonian(bonds, site, k):
    """H(k) and its three k derivatives for an array of k vectors."""
    d, hop = bonds
    phase = np.exp(1j * np.atleast_2d(k) @ d.T)
    h = (phase @ hop).reshape(-1, 22, 22) + site
    dh = [((phase * (1j * d[:, a])) @ hop).reshape(-1, 22, 22) for a in range(3)]
    return h, dh


# Symmetry operations acting on the orbitals
mirror = np.diag(np.r_[np.ones(4), np.tile([1.0, -1.0, 1.0], 6)])
swap = np.kron(np.eye(5), np.array([[0, 1], [1, 0]]))
inversion = np.zeros((22, 22))
inversion[:4, :4] = swap[:4, :4]
inversion[4:, 4:] = -np.kron(swap[4:, 4:], np.eye(3))
twofold = inversion @ mirror
NAMES = {(1, 1): "Ag", (1, -1): "Bg", (-1, -1): "Au", (-1, 1): "Bu"}


def signs(op, u):
    value = np.einsum("an,ab,bn->n", u.conj(), op, u).real
    assert np.max(np.abs(np.abs(value) - 1)) < 1e-6
    return np.rint(value).astype(int)


def rule_violation(bonds, site, k, op, axis_signs):
    """Largest forbidden dipole element relative to the largest element."""
    h, dh = hamiltonian(bonds, site, k)
    _, u = np.linalg.eigh(h[0])
    s = signs(op, u)
    m = np.array([np.abs(u.conj().T @ x[0] @ u) for x in dh])
    forbidden = np.array([np.outer(s, s) != t for t in axis_signs])
    return m[forbidden].max() / m.max()


def gamma_point(bonds, site):
    h, dh = hamiltonian(bonds, site, np.zeros(3))
    e, u = np.linalg.eigh(h[0])
    labels = np.array([NAMES[p] for p in zip(signs(inversion, u).tolist(),
                                             signs(mirror, u).tolist())])
    m = np.array([u[:, NV].conj() @ x[0] @ u[:, :NV] for x in dh])
    return e, u, labels, m, 2 * np.abs(m)**2 / HB2M


def tracked_strength(bonds, site, k, v0):
    """Strengths of the valence band that continues the Gamma state v0."""
    h, dh = hamiltonian(bonds, site, k)
    _, u = np.linalg.eigh(h[0])
    v = np.argmax(np.abs(u[:, :NV].conj().T @ v0))
    return np.array([2 * abs(u[:, NV].conj() @ x[0] @ u[:, v])**2 / HB2M
                     for x in dh])


# Structure check: one Ga site is fourfold, the other sixfold coordinated
ci, cj, _, cr = find_bonds(positions, 2.3)
coordination = [int(np.sum((ci == g) & (cj >= 4))) for g in (0, 2)]
assert coordination == [4, 6]
bond_range = cr.min(), cr.max()

# Calibration of the Ga s level and the O p_b shift in symmetry-adapted blocks
block = {}
for (si, sm), name in NAMES.items():
    w, v = np.linalg.eigh((np.eye(22) + si * inversion)
                          @ (np.eye(22) + sm * mirror) / 4)
    block[name] = v[:, w > 0.5]
bonds = build(positions)
h_hop = hamiltonian(bonds, np.zeros((22, 22)), np.zeros(3))[0][0].real


def block_levels(name, e_s):
    b = block[name]
    return np.linalg.eigvalsh(b.T @ (h_hop + onsite(e_s, 0.0)) @ b)


def ac_edge(e_s):
    return block_levels("Ag", e_s)[6] - block_levels("Bu", e_s)[5]


level_s = brentq(lambda e: ac_edge(e) - EDGE_AC, 0.0, 20.0)
edge_b_unshifted = block_levels("Ag", level_s)[6] - block_levels("Au", level_s)[-1]
shift_b = edge_b_unshifted - EDGE_B
site = onsite(level_s, shift_b)

# Full diagonalization without imposed symmetry
e0, u0, lab, dip, F = gamma_point(bonds, site)
assert lab[NV] == "Ag"
counts = {n: int(np.sum(lab[:NV] == n)) for n in ("Ag", "Bg", "Au", "Bu")}
assert counts == {"Ag": 6, "Bg": 3, "Au": 3, "Bu": 6}
assert F[1, lab[:NV] != "Au"].max() < 1e-15 * F.max()
assert F[[0, 2]][:, lab[:NV] != "Bu"].max() < 1e-15 * F.max()
top = {n: int(np.nonzero(lab[:NV] == n)[0][-1]) for n in counts}
F_au = F[1, top["Au"]]
F_bu = F[0, top["Bu"]] + F[2, top["Bu"]]
assert F_au > 1e-6 * F.max() and F_bu > 1e-6 * F.max()
assert abs(e0[NV] - e0[top["Bu"]] - EDGE_AC) < 1e-8
assert abs(e0[NV] - e0[top["Au"]] - EDGE_B) < 1e-8

# Velocity operator against the slope of a band energy
kt, step = np.array([0.11, 0.17, 0.07]), 1e-4
ht, dht = hamiltonian(bonds, site, kt)
assert np.abs(ht[0] - ht[0].conj().T).max() < 1e-10
ut = np.linalg.eigh(ht[0])[1][:, NV]
for a in range(3):
    dk = step * np.eye(3)[a]
    ep, em = (np.linalg.eigvalsh(hamiltonian(bonds, site, kt + s * dk)[0][0])[NV]
              for s in (1, -1))
    assert abs((ep - em) / (2 * step) - (ut.conj() @ dht[a][0] @ ut).real) < 1e-4

# The rules hold for random parameters, on the mirror plane and on the b line
worst = 0.0
for trial in range(8):
    f = rng.uniform(0.5, 1.5, 4)
    rb = build(positions, V_SP * f[0], V_SS * f[1], V_PPS * f[2], V_PPP * f[3])
    rs = onsite(rng.uniform(3, 9), rng.uniform(-1, 1))
    for k, op, t in (((0, 0, 0), inversion, (-1, -1, -1)),
                     ((0, 0, 0), mirror, (1, -1, 1)),
                     ((0.13, 0, 0.08), mirror, (1, -1, 1)),
                     ((0, 0.12, 0), twofold, (-1, 1, -1))):
        worst = max(worst, rule_violation(rb, rs, np.array(k, float), op, t))
assert worst < 1e-8

# Breaking the mirror by moving one O atom along b must break the rule
v_bu, v_ag = u0[:, top["Bu"]], u0[:, top["Ag"]]
moved = positions.copy()
moved[4, 1] += 0.05
F_broken = tracked_strength(build(moved), site, np.zeros(3), v_bu)[1]
assert F_broken > 1e-8

# The opposite order of edges is equally compatible with the symmetry
er, _, lr, _, _ = gamma_point(bonds, onsite(level_s, shift_b + 0.6))
rev_b = er[NV] - er[:NV][lr[:NV] == "Au"].max()
rev_ac = er[NV] - er[:NV][lr[:NV] == "Bu"].max()
assert rev_b < rev_ac and abs(rev_ac - EDGE_AC) < 1e-8

# One Bu band has a single dipole axis in the a-c plane
theta = np.radians(np.arange(0, 180, 0.1))
bu_bands = np.nonzero(lab[:NV] == "Bu")[0][::-1][:3]
axes = []
for v in bu_bands:
    scan = np.abs(np.sin(theta) * dip[0, v] + np.cos(theta) * dip[2, v])**2
    assert scan.min() < 1e-5 * scan.max()
    axes.append(np.degrees(theta[np.argmax(scan)]))

# Growth of forbidden strengths with k in a general direction
direction = np.ones(3) / np.sqrt(3)
ratio_bu, ratio_ag = (
    tracked_strength(bonds, site, 0.002 * direction, v)[1]
    / tracked_strength(bonds, site, 0.001 * direction, v)[1] for v in (v_bu, v_ag))
assert abs(ratio_bu / 16 - 1) < 0.1 and abs(ratio_ag / 4 - 1) < 0.1

# Absorption exponents for parabolic bands from sums over a k grid
g = (np.arange(80) + 0.5) / 80
gx, gy, gz = np.meshgrid(g, g, g, indexing="ij")
r2 = gx**2 + gy**2 + gz**2
exponents = [np.log2(w[r2 < 1].sum() / w[r2 < 0.5].sum()) - 1
             for w in (np.ones_like(gx), gy**2, gx**2 * gy**2)]
assert np.allclose(exponents, [0.5, 1.5, 2.5], atol=0.03)

# Polarized spectrum: sum over k around Gamma (other octants by symmetry)
half, n = 0.36, 12
gp = (np.arange(n) + 0.5) * half / n
gz = (np.arange(2 * n) + 0.5) * half / n - half
mesh = np.array(np.meshgrid(gp, gp, gz, indexing="ij")).reshape(3, -1).T
hk, dhk = hamiltonian(bonds, site, mesh)
ek, uk = np.linalg.eigh(hk)
cbra = uk[:, :, NV].conj()[:, None, :]
Fk = np.array([2 * np.abs((cbra @ x @ uk[:, :, :NV])[:, 0])**2 / HB2M for x in dhk])
gap_k = ek[:, NV, None] - ek[:, :NV]
below = gap_k < EDGE_B
S_below = np.array([f[below].sum() for f in Fk])
outer = np.abs(mesh).max(axis=1) > half * (1 - 1 / n)
outer_share = (Fk * (below & outer[:, None])).sum() / S_below.sum()
bins = np.arange(4.5, 5.25, 0.1)
spectrum = np.array([np.histogram(gap_k.ravel(), bins, weights=f.ravel())[0]
                     for f in Fk])
threshold = 0.01 * sum(f[gap_k < 5.2].sum() for f in Fk)
order = np.argsort(gap_k.ravel())
onset = [gap_k.ravel()[order][np.searchsorted(np.cumsum(f.ravel()[order]), threshold)]
         for f in Fk]
assert onset[1] > min(onset[0], onset[2])
assert S_below[1] < max(S_below[0], S_below[2])

# Conduction masses
mass = []
for a in range(3):
    ec = np.linalg.eigvalsh(hamiltonian(bonds, site, 0.01 * np.eye(3)[a])[0][0])[NV]
    mass.append(HB2M * 0.01**2 / (2 * (ec - e0[NV])))
assert min(mass) > 0
m_dos = np.prod(mass)**(1 / 3)

# Neglected: spin-orbit coupling zeta L.S on O 2p
zeta = 0.02
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
eps = np.zeros((3, 3, 3))
for a, b, c in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    eps[a, b, c], eps[a, c, b] = 1, -1
h0, dh0 = hamiltonian(bonds, site, np.zeros(3))
h_so = np.kron(h0[0], np.eye(2))
for a in range(3):
    ang = np.zeros((22, 22), complex)
    ang[4:, 4:] = np.kron(np.eye(6), -1j * eps[a])
    h_so = h_so + zeta / 2 * np.kron(ang, pauli[a])
_, us = np.linalg.eigh(h_so)
overlap = (np.abs(np.kron(v_bu[:, None], np.eye(2)).conj().T @ us[:, :36])**2).sum(0)
pair = np.argsort(overlap)[-2:]
m_so = us[:, 36:38].conj().T @ np.kron(dh0[1][0], np.eye(2)) @ us[:, pair]
leak_so = (np.abs(m_so)**2).sum() / HB2M / F_au      # average over two spins

# Neglected: thermal displacements inside one cell (one 0.05 eV mode energy)
T, mode = 300.0, 0.05
kT = C.k * T / C.e
amu = C.atomic_mass / C.m_e
sigma = np.array([np.sqrt(HB2M / (2 * m * amu * mode) / np.tanh(mode / (2 * kT)))
                  for m in [69.7] * 4 + [16.0] * 6])
leak_T = np.mean([tracked_strength(
    build(positions + sigma[:, None] * rng.normal(size=(10, 3))),
    site, np.zeros(3), v_bu)[1] for _ in range(40)]) / F_au

# Neglected: exciton binding and filling of the conduction band
eps_static, density = 10.0, 1e19
rydberg = C.physical_constants["Rydberg constant times hc in eV"][0]
binding = rydberg * m_dos / eps_static**2
filling = HB2M / (2 * m_dos) * (3 * np.pi**2 * density * 1e-24)**(2 / 3)

print(f"cell a, b, c (rounded): {A_LEN}, {B_LEN}, {C_LEN} angstrom; beta {BETA} deg")
print(f"Ga coordination: {coordination}; Ga-O bonds {bond_range[0]:.2f}"
      f" to {bond_range[1]:.2f} angstrom")
print(f"hoppings sp, ss, pp-sigma, pp-pi: {V_SP}, {V_SS}, {V_PPS}, {V_PPP} eV")
print(f"  at 1.9, 3.0, 2.8, 2.8 angstrom; decay length {DECAY} angstrom")
print(f"rough input edges: a-c plane {EDGE_AC} eV, b {EDGE_B} eV")
print(f"fitted Ga s level above O p: {level_s:.3f} eV")
print(f"fitted O p_b shift: {shift_b:.3f} eV")
print(f"b edge without that shift: {edge_b_unshifted:.3f} eV")
print("valence states at Gamma:", counts)
print("top levels at Gamma: irrep, transition energy eV, F(a*), F(b), F(c) eV")
for v in range(NV - 1, NV - 10, -1):
    print(f"  {lab[v]} {e0[NV]-e0[v]:.3f}  {F[0,v]:.3f}  {F[1,v]:.3f}  {F[2,v]:.3f}")
for v, ax in zip(bu_bands, axes):
    print(f"Bu band at {e0[NV]-e0[v]:.3f} eV: dipole axis {ax:.1f} deg"
          " from c toward a*")
print(f"largest relative rule violation, random models: {worst:.1e}")
print(f"F(b) of top Bu band, first O site moved 0.05 angstrom: {F_broken:.2e} eV")
print(f"reversed order, p_b raised 0.6 eV: b {rev_b:.2f}, a-c {rev_ac:.2f} eV")
print(f"F(b) growth when k doubles: Bu {ratio_bu:.2f}, Ag {ratio_ag:.2f}")
print("parabolic-band absorption exponents allowed, gerade, Bu leak:",
      ", ".join(f"{x:.2f}" for x in exponents))
print("conduction masses a*, b, c:", ", ".join(f"{m:.3f}" for m in mass), "m_e")
print("spectrum on a coarse k mesh, percent of largest entry: window eV, a*, b, c")
for w in range(len(bins) - 1):
    s = 100 * spectrum[:, w] / spectrum.max()
    print(f"  {bins[w]:.1f}-{bins[w+1]:.1f}  {s[0]:.2f}  {s[1]:.2f}  {s[2]:.2f}")
print("onset at common threshold a*, b, c:",
      ", ".join(f"{x:.2f}" for x in onset), "eV")
print(f"summed strength below {EDGE_B} eV, b relative to a*+c:"
      f" {S_below[1]/(S_below[0]+S_below[2]):.4f}")
print(f"share of that strength in outer layer of k box: {outer_share:.4f}")
print(f"spin-orbit {zeta} eV (rough): F(b) of top Bu / top Au = {leak_so:.2e}")
print(f"rms displacement per axis at {T:.0f} K, {mode} eV mode: Ga {sigma[0]:.3f},"
      f" O {sigma[-1]:.3f} angstrom")
print(f"thermal displacements, small sample: F(b) of top Bu / top Au = {leak_T:.3f}")
print(f"thermal energy at {T:.0f} K: {kT:.4f} eV")
print(f"exciton binding, permittivity {eps_static:.0f} (rough), heavy hole:"
      f" {binding:.3f} eV")
print(f"filling shift for flat valence bands at {density:.0e} cm^-3: {filling:.3f} eV")
print("no test failed")
```

Printed output:

```
cell a, b, c (rounded): 12.23, 3.04, 5.8 angstrom; beta 103.7 deg
Ga coordination: [4, 6]; Ga-O bonds 1.80 to 2.08 angstrom
hoppings sp, ss, pp-sigma, pp-pi: 3.0, -0.3, 0.5, -0.05 eV
  at 1.9, 3.0, 2.8, 2.8 angstrom; decay length 0.5 angstrom
rough input edges: a-c plane 4.6 eV, b 4.9 eV
fitted Ga s level above O p: 7.803 eV
fitted O p_b shift: -0.115 eV
b edge without that shift: 4.785 eV
valence states at Gamma: {'Ag': 6, 'Bg': 3, 'Au': 3, 'Bu': 6}
top levels at Gamma: irrep, transition energy eV, F(a*), F(b), F(c) eV
  Bu 4.600  0.090  0.000  19.917
  Bu 4.682  20.295  0.000  0.184
  Au 4.900  0.000  20.671  0.000
  Ag 5.300  0.000  0.000  0.000
  Bu 5.490  0.001  0.000  3.570
  Au 5.520  0.000  1.159  0.000
  Ag 5.541  0.000  0.000  0.000
  Bg 5.555  0.000  0.000  0.000
  Bg 5.568  0.000  0.000  0.000
Bu band at 4.600 eV: dipole axis 176.1 deg from c toward a*
Bu band at 4.682 eV: dipole axis 84.6 deg from c toward a*
Bu band at 5.490 eV: dipole axis 0.8 deg from c toward a*
largest relative rule violation, random models: 4.6e-14
F(b) of top Bu band, first O site moved 0.05 angstrom: 4.32e-04 eV
reversed order, p_b raised 0.6 eV: b 4.30, a-c 4.60 eV
F(b) growth when k doubles: Bu 15.99, Ag 4.00
parabolic-band absorption exponents allowed, gerade, Bu leak: 0.50, 1.50, 2.50
conduction masses a*, b, c: 0.186, 0.187, 0.171 m_e
spectrum on a coarse k mesh, percent of largest entry: window eV, a*, b, c
  4.5-4.6  0.00  0.00  0.00
  4.6-4.7  2.74  0.02  21.97
  4.7-4.8  25.45  0.35  38.57
  4.8-4.9  41.96  1.36  57.86
  4.9-5.0  63.56  27.18  64.90
  5.0-5.1  69.69  40.09  71.76
  5.1-5.2  80.36  63.96  100.00
onset at common threshold a*, b, c: 4.74, 4.93, 4.66 eV
summed strength below 4.9 eV, b relative to a*+c: 0.0091
share of that strength in outer layer of k box: 0.0000
spin-orbit 0.02 eV (rough): F(b) of top Bu / top Au = 8.48e-04
rms displacement per axis at 300 K, 0.05 eV mode: Ga 0.028, O 0.059 angstrom
thermal displacements, small sample: F(b) of top Bu / top Au = 0.001
thermal energy at 300 K: 0.0259 eV
exciton binding, permittivity 10 (rough), heavy hole: 0.025 eV
filling shift for flat valence bands at 1e+19 cm^-3: 0.094 eV
no test failed
```
